**Plane offsets and planar channelling at a silicon (111) stacking fault**

An intrinsic fault displaces the upper crystal by $\mathbf R=-\frac a3[111]$, where $a$ is the cubic lattice constant. The (1-10) planes stay aligned, while the (110) planes shift by $-\frac13$ of their spacing $d=a/(2\sqrt2)$, modulo $d$. The program builds the faulted crystals atom by atom, asserts that each atom near the centre of the block keeps four bonds, and compares the offsets measured from coordinates with the fault-vector formula for six {110} families. It also asserts that, after a shear by any of three $\frac a6\langle112\rangle$ vectors, every atom in that central region coincides with an atom of the crystal made by removing a double layer. For 2 MeV He in Lindhard's continuum potential, summed over six planes unless stated otherwise, $V(x)$ is the potential energy at distance $x$ from mid-channel, and ions that can approach a plane within 0.020 nm count as lost. The phase-averaged lost fraction and an independent trajectory calculation are asserted to agree within 0.015; both print 0.331 for (110), and the trajectories print zero loss for (1-10). The output also shows that the choice of critical distance and electronic heating change the (110) fraction appreciably, whereas thermal smearing at fixed critical distance does not.

## Numerical check

```python
# Result under test: across an intrinsic (111) stacking fault in silicon the
# (1-10) planes stay aligned, while the (110) planes are offset by -1/3 of
# their spacing d = a/(2 sqrt 2), modulo d.
# a: cubic lattice constant; R: displacement of the upper crystal;
# offset s: plane displacement / d. Crystal coordinates are in units of a.
# Example: planar channelling of He ions, V(x) = continuum potential energy,
# x = distance from mid-channel, transverse energy = E (dx/dz)^2 + V(x).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.spatial import cKDTree


def wrap(s):
    return s - np.round(s)


# ---------- atom-by-atom construction of the faulted crystals ----------
a_nm = sc.physical_constants["lattice parameter of silicon"][0] * 1e9
cells = np.array([(i, j, k) for i in range(-5, 5) for j in range(-5, 5)
                  for k in range(-5, 5)], dtype=float)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
perfect = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
layer = perfect.sum(axis=1)           # layers at n and n + 3/4
third = np.ones(3) / 3
lower = perfect[layer < -0.1]
upper = perfect[layer > 0.9] - third  # one double layer removed, gap closed
intrinsic = np.vstack([lower, upper])


def core(points):
    return points[np.linalg.norm(points, axis=1) < 2.5]


def four_bonds(points):
    dist = cKDTree(points).query(core(points), k=6)[0]
    return (np.allclose(dist[:, 1:5], np.sqrt(3) / 4, atol=1e-9)
            and dist[:, 5].min() > 0.6)


assert four_bonds(perfect) and four_bonds(intrinsic)
shears = np.array([[1, 1, -2], [1, -2, 1], [-2, 1, 1]]) / 6
for shear in shears:
    sheared = np.vstack([lower, perfect[layer > -0.1] + shear])
    mismatch = cKDTree(intrinsic).query(core(sheared))[0].max()
    assert mismatch < 1e-9
wrong_upper = perfect[layer > -0.1] - shears[0]
wrong_gap = cKDTree(lower).query(core(wrong_upper))[0].min()
assert wrong_gap < 0.2

inserted = perfect[(layer > 0.9) & (layer < 1.9)] - third
upper_ext = perfect[layer > -0.1] + third
assert four_bonds(np.vstack([lower, inserted, upper_ext]))


def measured_spacing(normal):
    height = core(perfect) @ normal / np.linalg.norm(normal)
    steps = np.diff(np.unique(np.round(height, 9)))
    return steps.min()


def measured_offset(low, up, normal):
    spacing = measured_spacing(normal)
    phase = []
    for points in (low, up):
        height = points @ normal / np.linalg.norm(normal)
        mean = np.exp(2j * np.pi * height / spacing).mean()
        assert abs(mean) > 1 - 1e-6   # all atoms lie on one set of planes
        phase.append(np.angle(mean) / (2 * np.pi))
    return wrap(phase[1] - phase[0])


families = {"(1-10)": (1, -1, 0), "(10-1)": (1, 0, -1), "(01-1)": (0, 1, -1),
            "(110)": (1, 1, 0), "(101)": (1, 0, 1), "(011)": (0, 1, 1)}
offsets = {}
for name, hkl in families.items():
    normal = np.array(hkl, dtype=float)
    assert abs(measured_spacing(normal) - 1 / np.sqrt(8)) < 1e-8
    offsets[name] = measured_offset(lower, upper, normal)
    for R in [-third, *shears]:
        assert abs(wrap(offsets[name] - 2 * R @ normal)) < 1e-6
    expected = 0 if sum(hkl) == 0 else -1 / 3
    assert abs(offsets[name] - expected) < 1e-6
n110, n1m10 = np.array([1., 1, 0]), np.array([1., -1, 0])
offset_ext = measured_offset(lower, upper_ext, n110)
assert abs(offset_ext - 1 / 3) < 1e-6

dilation_nm = 0.002
opened = upper + dilation_nm / a_nm * np.ones(3) / np.sqrt(3)
dilated_110 = measured_offset(lower, opened, n110)
dilated_1m10 = measured_offset(lower, opened, n1m10)
assert abs(dilated_1m10) < 1e-6 and abs(dilated_110 + 1 / 3) > 1e-3

# ---------- continuum potential for planar channelling ----------
d = measured_spacing(n110) * a_nm
energy = 2.0e6
Z1, Z2 = 2, 14
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9            # eV nm
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
screen = (9 * np.pi**2 / 128)**(1 / 3) * bohr * Z2**(-1 / 3)
c = np.sqrt(3) * screen
areal = 8 / a_nm**3 * d
strength = 2 * np.pi * Z1 * Z2 * e2 * areal


def plane_energy(y):
    return strength * (np.sqrt(y * y + c * c) - np.abs(y))


for y in (0.01, 0.03, 0.09):
    def ring(t, q=y / c):
        return t * (1 / np.sqrt(t*t + q*q) - 1 / np.sqrt(t*t + q*q + 1))
    direct = strength * c * quad(ring, 0, np.inf, epsabs=1e-10, limit=300)[0]
    assert abs(direct / plane_energy(y) - 1) < 1e-5


def make_potential(pairs=3, rms=0.0):
    if rms > 0:
        t, w = np.polynomial.hermite.hermgauss(16)
        moves, weights = np.sqrt(2) * rms * t, w / np.sqrt(np.pi)
    else:
        moves, weights = np.array([0.0]), np.array([1.0])
    places = [sign * (k + 0.5) * d for k in range(pairs) for sign in (-1, 1)]

    def raw(x):
        return sum(w * plane_energy(x - p + u) for p in places
                   for u, w in zip(moves, weights))
    centre = raw(0.0)
    return lambda x: raw(x) - centre


def fault_loss(pot, s, n=400, heat=0.0, closest=0.020):
    """Phase-averaged fraction of channelled ions lost at offset s."""
    edge = d / 2 - closest
    limit = pot(edge)
    et = pot((np.arange(n) + 0.5) / n * edge) + heat
    et = et[et < limit]
    lo, hi = np.zeros_like(et), np.full_like(et, edge)
    for _ in range(55):
        mid = (lo + hi) / 2
        below = pot(mid) < et
        lo, hi = np.where(below, mid, lo), np.where(below, hi, mid)
    turn = (lo + hi) / 2
    phi = ((np.arange(n) + 0.5) / n - 0.5) * np.pi
    x = turn[:, None] * np.sin(phi)
    kinetic = et[:, None] - pot(x)
    weight = np.cos(phi) / np.sqrt(kinetic)
    new_x = d * wrap(x / d - s)
    lost = kinetic + pot(new_x) > limit * (1 + 1e-9)
    return np.mean((weight * lost).sum(axis=1) / weight.sum(axis=1))


V = make_potential()
closest = 0.020
edge = d / 2 - closest
limit = V(edge)
s110, s1m10 = offsets["(110)"], offsets["(1-10)"]
loss = fault_loss(V, s110)
loss_fine = fault_loss(V, s110, n=800)
loss_planes = fault_loss(make_potential(pairs=12), s110)
assert abs(loss_fine - loss) < 0.005 and abs(loss_planes - loss) < 0.01
centre_x = d * wrap(-s110)
centre_distance = d / 2 - abs(centre_x)
centre_gain = V(centre_x)
assert abs(centre_distance - d / 6) < 1e-6
assert centre_gain < limit

# ---------- independent trajectories through the fault ----------
grid = np.linspace(-d / 2, d / 2, 4001)
bend = -np.gradient(V(grid), grid) / (2 * energy)       # d2x/dz2 in 1/nm


def advance(x, slope, dz=1.0):
    slope = slope + 0.5 * dz * np.interp(x, grid, bend)
    x = d * wrap((x + dz * slope) / d)
    return x, slope + 0.5 * dz * np.interp(x, grid, bend)


entries = 300
x = ((np.arange(entries) + 0.5) / entries * 2 - 1) * edge
slope = np.zeros(entries)
depths, saved_x, saved_slope = [], [], []
for z in range(4000):
    if z % 13 == 0:
        depths.append(z)
        saved_x.append(x)
        saved_slope.append(slope)
    x, slope = advance(x, slope)
depths = np.array(depths)


def trajectory_loss(s):
    x = d * wrap(np.concatenate(saved_x) / d - s)
    slope = np.concatenate(saved_slope)
    lost = np.abs(x) > edge
    for _ in range(200):
        x, slope = advance(x, slope)
        lost |= np.abs(x) > edge
    return lost.reshape(len(depths), entries).mean(axis=1)


by_depth = trajectory_loss(s110)
aligned_loss = trajectory_loss(s1m10).mean()
assert abs(by_depth.mean() - loss_fine) < 0.015
assert aligned_loss < 0.005 and fault_loss(V, s1m10) < 1e-6
assert loss_fine > 0.05
shallow = by_depth[depths <= 600]

# ---------- size of neglected effects ----------
rms = 0.0075
loss_thermal = fault_loss(make_potential(rms=rms), s110)
stopping, mean_depth = 250.0, 300.0
mass_ratio = sc.m_e / sc.physical_constants["alpha particle mass"][0]
heat = 0.5 * mass_ratio * stopping * mean_depth
loss_heat = fault_loss(V, s110, heat=heat)
loss_near = fault_loss(V, s110, closest=0.015)
loss_far = fault_loss(V, s110, closest=0.025)
divergence = 0.05
spread = energy * np.radians(divergence)**2
h = 0.002
wavelength = 2 * np.pi * np.sqrt(2 * energy / (2 * V(h) / h**2))
tilt = 12.0
beam = (np.cos(np.radians(tilt)) * np.array([0, 0, 1.])
        + np.sin(np.radians(tilt)) * n1m10 / np.sqrt(2))
fault_normal = np.ones(3) / np.sqrt(3)
stagger = d * (fault_normal @ n110 / np.sqrt(2)) / (fault_normal @ beam)
assert stagger < 0.02 * wavelength

print(f"lattice constant a = {a_nm:.4f} nm")
print(f"{{110}} plane spacing d = {d:.4f} nm")
print(f"bond length = {np.sqrt(3) / 4 * a_nm:.4f} nm")
print(f"closest atoms for the opposite shear = {wrong_gap * a_nm:.4f} nm")
for name, value in offsets.items():
    print(f"intrinsic fault, offset of {name} = {value + 0.0:.4f} d")
print(f"(110) offset as a length = {abs(s110) * d:.4f} nm")
print(f"extrinsic fault, offset of (110) = {offset_ext:.4f} d")
print(f"He energy = {energy / 1e6:.1f} MeV; beam tilt = {tilt:.0f} degrees")
print(f"screening length = {screen:.5f} nm")
print(f"areal density of a plane = {areal:.3f} atoms/nm2")
print(f"potential strength 2 pi Z1 Z2 e2 N d = {strength:.1f} eV/nm")
print(f"chosen critical distance = {closest:.3f} nm")
print(f"critical transverse energy = {limit:.2f} eV")
print(f"critical angle = {np.degrees(np.sqrt(limit / energy)):.3f} degrees")
print(f"mid-channel ion: new distance to plane = {centre_distance:.4f} nm")
print(f"mid-channel ion: transverse energy gained = {centre_gain:.2f} eV")
print(f"beam fraction never channelled = {2 * closest / d:.3f}")
print(f"(110) lost fraction, phase average = {loss_fine:.3f}")
print(f"(110) lost fraction, trajectories = {by_depth.mean():.3f}")
print(f"(1-10) lost fraction, trajectories = {aligned_loss:.4f}")
print(f"shift on doubling quadrature = {loss_fine - loss:.5f}")
print(f"shift from 6 to 24 planes = {loss_planes - loss:.5f}")
print(f"fault at 0-600 nm: mean lost fraction = {shallow.mean():.3f}")
print(f"fault at sampled depths, 0-600 nm: lowest = {shallow.min():.3f}, "
      f"highest = {shallow.max():.3f}")
print(f"rough thermal rms displacement = {rms:.4f} nm")
print(f"lost fraction with thermal smearing = {loss_thermal:.3f}")
print(f"rough stopping power = {stopping:.0f} eV/nm")
print(f"mean fault depth = {mean_depth:.0f} nm")
print(f"energy loss to that depth = {stopping * mean_depth / 1e3:.0f} keV")
print(f"electronic transverse heating to that depth, at most = {heat:.2f} eV")
print(f"lost fraction if every ion gains this heating = {loss_heat:.3f}")
print(f"lost fraction, critical distance 0.015 nm = {loss_near:.3f}")
print(f"lost fraction, critical distance 0.025 nm = {loss_far:.3f}")
print(f"transverse energy at {divergence:.2f} degrees = {spread:.2f} eV")
print(f"small-amplitude channel wavelength = {wavelength:.1f} nm")
print(f"stagger of adjacent plane ends along the beam = {stagger:.3f} nm")
print(f"assumed fault dilation = {dilation_nm:.3f} nm")
print(f"(110) offset with dilation = {dilated_110:.4f} d")
print(f"(1-10) offset with dilation = {abs(dilated_1m10):.4f} d")
print("no test failed")
```

Running it gives:

```
lattice constant a = 0.5431 nm
{110} plane spacing d = 0.1920 nm
bond length = 0.2352 nm
closest atoms for the opposite shear = 0.0784 nm
intrinsic fault, offset of (1-10) = 0.0000 d
intrinsic fault, offset of (10-1) = 0.0000 d
intrinsic fault, offset of (01-1) = -0.0000 d
intrinsic fault, offset of (110) = -0.3333 d
intrinsic fault, offset of (101) = -0.3333 d
intrinsic fault, offset of (011) = -0.3333 d
(110) offset as a length = 0.0640 nm
extrinsic fault, offset of (110) = 0.3333 d
He energy = 2.0 MeV; beam tilt = 12 degrees
screening length = 0.01944 nm
areal density of a plane = 9.589 atoms/nm2
potential strength 2 pi Z1 Z2 e2 N d = 2429.2 eV/nm
chosen critical distance = 0.020 nm
critical transverse energy = 27.47 eV
critical angle = 0.212 degrees
mid-channel ion: new distance to plane = 0.0320 nm
mid-channel ion: transverse energy gained = 16.35 eV
beam fraction never channelled = 0.208
(110) lost fraction, phase average = 0.331
(110) lost fraction, trajectories = 0.331
(1-10) lost fraction, trajectories = 0.0000
shift on doubling quadrature = -0.00004
shift from 6 to 24 planes = 0.00010
fault at 0-600 nm: mean lost fraction = 0.330
fault at sampled depths, 0-600 nm: lowest = 0.153, highest = 0.480
rough thermal rms displacement = 0.0075 nm
lost fraction with thermal smearing = 0.331
rough stopping power = 250 eV/nm
mean fault depth = 300 nm
energy loss to that depth = 75 keV
electronic transverse heating to that depth, at most = 5.14 eV
lost fraction if every ion gains this heating = 0.439
lost fraction, critical distance 0.015 nm = 0.259
lost fraction, critical distance 0.025 nm = 0.410
transverse energy at 0.05 degrees = 1.52 eV
small-amplitude channel wavelength = 169.3 nm
stagger of adjacent plane ends along the beam = 0.278 nm
assumed fault dilation = 0.002 nm
(110) offset with dilation = -0.3248 d
(1-10) offset with dilation = 0.0000 d
no test failed
```
